**Finite-size minimum of the strained-island energy density**

The program studies $u(x)=-2\ln(x\sqrt e)/x^2+2\alpha/(x\sqrt e)$, where $x$ is the island base length over its natural scale and $\alpha$ measures surface cost against edge relaxation. It asserts that threshold searches on $u$ itself reproduce $\alpha=1$ for the loss of the global minimum and $\alpha=2/\sqrt e\approx1.2131$ for the loss of the minimum altogether. Direct minimization and finite differences are compared with the Lambert-function positions, the stationary values and the curvature. An optimal division of a fixed total volume, made in small volume steps, gives nearly equal islands in the stable case; in the metastable case it gives 43 islands at scaled volume 300 and a single one at 3000. An explicit growth path with ten million other islands is compared with the ripening barrier. For rough InAs-on-GaAs parameters the output shows a stable size of 11.6 nm and a metastable size of 19.2 nm, both from the energy alone, without entropy. In the metastable case a barrier of 8.9 eV opposes the coherent growth of one island at the expense of the others; the barrier for an island that shrinks and dissolves into the others is much lower, about 1.1 eV. Both barriers scale with the edge coefficient $C$ at fixed $a$, $\eta/C$ and $\alpha$, and the assumed 0.40 eV/nm is high: it needs a surface-stress imbalance of about 2.1 N/m at the island edges, whereas 1 N/m gives only 0.09 eV/nm. It also sizes thermal spread, positional entropy, elastic repulsion through a substrate taken as isotropic, and a crude coherence limit, which is about 23 nm if half of an 8 GPa misfit stress, computed with a GaAs-like modulus, remains in the island. This limit depends strongly on the assumed stress: the softer elastic constants of InAs give about 37 nm for the same fraction, and about 71 nm if 0.3 of the stress remains, which is close to the critical ripening length of 72 nm.

## Verification by program

```python
"""Preferred size of strained islands.
Result under test: e(x) = -2 ln(x sqrt(e))/x^2 + 2 alpha/(x sqrt(e)) has a
finite-size minimum that is global for alpha < 1, metastable for
1 < alpha < 2/sqrt(e), and absent above.
x = L/L0: island base length over its scale; alpha: surface-energy parameter.
Island energy: Gamma L^2 - C L ln(L/a) + eta L; island volume: kappa L^3.
Lengths in nm, energies in eV, unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

ROOT_E = np.exp(0.5)
ALPHA_END = 2 / ROOT_E


def density(x, alpha):
    return -2 * np.log(x * ROOT_E) / x**2 + 2 * alpha / (x * ROOT_E)


def island_energy(volume, alpha):
    """Energy of one island, in units C L0/2, for volume x^3."""
    return volume * density(np.cbrt(volume), alpha)


def stationary_size(alpha, branch=0):
    c = alpha / (2 * ROOT_E)
    return float((-lambertw(-c, branch) / c).real)


def stationary_density(x):
    return (2 * np.log(x) - 1) / x**2


def bisect_flag(flag, low, high):
    """Boundary between flag true (low) and flag false (high)."""
    assert flag(low) and not flag(high)
    for _ in range(45):
        middle = (low + high) / 2
        if flag(middle):
            low = middle
        else:
            high = middle
    return (low + high) / 2


# Thresholds found from the energy density itself.
grid = np.linspace(0.3, 6, 20001)


def has_local_minimum(alpha):
    slope = np.diff(density(grid, alpha))
    return bool(np.any((slope[:-1] < 0) & (slope[1:] > 0)))


def dips_below_zero(alpha):
    return bool(np.min(density(grid, alpha)) < 0)


found_end = bisect_flag(has_local_minimum, 0.5, 1.5)
found_global = bisect_flag(dips_below_zero, 0.5, 1.5)
assert abs(found_end - ALPHA_END) < 1e-6
assert abs(found_global - 1) < 1e-6

# Sizes, values and curvature, including a negative alpha.
for alpha in (-0.5, 0.3, 0.9, 1.1, 1.2):
    x0 = stationary_size(alpha)
    direct = minimize_scalar(lambda x: density(x, alpha), method="bounded",
                             bounds=(0.3, np.e), options={"xatol": 1e-10})
    assert abs(direct.x - x0) < 1e-5
    assert abs(direct.fun - stationary_density(x0)) < 1e-10
    h = 1e-3
    curvature = (density(x0 + h, alpha) + density(x0 - h, alpha)
                 - 2 * density(x0, alpha)) / h**2
    assert abs(curvature - 4 * (1 - np.log(x0)) / x0**4) < 1e-4
    wide = density(np.geomspace(0.05, 1e6, 200001), alpha)
    is_global = wide.min() > direct.fun - 1e-10
    assert is_global == (alpha < 1)
    if alpha > 0:
        top = stationary_size(alpha, -1)
        peak = minimize_scalar(lambda x: -density(x, alpha),
                               method="bounded", bounds=(np.e, 4 * top),
                               options={"xatol": 1e-9})
        assert abs(peak.x / top - 1) < 1e-5
        assert abs(-peak.fun - stationary_density(top)) < 1e-10

# Fixed island number: resistance of equal islands to small exchange.
sizes = np.linspace(0.5, 2, 3001)


def exchange_curvature(x, alpha):
    v, h = x**3, 1e-3 * x**3
    return (island_energy(v + h, alpha) + island_energy(v - h, alpha)
            - 2 * island_energy(v, alpha)) / h**2


found_exchange = bisect_flag(
    lambda alpha: bool(np.any(exchange_curvature(sizes, alpha) > 0)), 1.2, 2)
assert abs(found_exchange - ROOT_E) < 1e-4

# Rough model parameters for low-density InAs islands on GaAs.
edge_log = 0.4          # C, eV/nm
edge_short = 1.0        # eta, eV/nm
cutoff = 0.5            # a, nm
facet_slope = 0.5       # height over half the base length
kappa = facet_slope / 6
gamma_stable, gamma_meta, gamma_none = 0.010, 0.027, 0.035  # eV/nm^2
temperature = 750.0     # K
density_cm2 = 1e9       # islands per cm^2
young_gpa, poisson, misfit = 80.0, 0.3, 0.07
site = 0.4              # site spacing and Burgers length, nm
edge_part = 0.2         # misfit-relieving Burgers component, nm
strain_left = 0.5       # fraction of misfit stress left in the island

L0 = ROOT_E * cutoff * np.exp(edge_short / edge_log)
E0 = edge_log / (2 * kappa * L0**2)
unit = edge_log * L0 / 2
alpha_s, alpha_m, alpha_n = [ROOT_E * g * L0 / edge_log
                             for g in (gamma_stable, gamma_meta, gamma_none)]
assert alpha_s < 1 < alpha_m < ALPHA_END < alpha_n < ROOT_E
x_s, x_m = stationary_size(alpha_s), stationary_size(alpha_m)
e_s, e_m = stationary_density(x_s), stationary_density(x_m)


def physical_density(length, gamma):
    energy = (gamma * length**2 - edge_log * length * np.log(length / cutoff)
              + edge_short * length)
    return energy / (kappa * length**3)


for gamma, x0, e0 in ((gamma_stable, x_s, e_s), (gamma_meta, x_m, e_m)):
    direct = minimize_scalar(lambda q: physical_density(q, gamma),
                             method="bounded", bounds=(3, np.e * L0),
                             options={"xatol": 1e-9})
    assert abs(direct.x - L0 * x0) < 1e-4
    assert abs(direct.fun - E0 * e0) < 1e-10


# Best division of a fixed total volume, over all partitions.
def best_partition(total_units, step, alpha):
    single = island_energy(step * np.arange(1, total_units + 1), alpha)
    best = np.zeros(total_units + 1)
    choice = np.zeros(total_units + 1, dtype=int)
    for m in range(1, total_units + 1):
        trial = best[:m][::-1] + single[:m]
        k = int(np.argmin(trial))
        best[m], choice[m] = trial[k], k + 1
    parts, left = [], total_units
    while left:
        parts.append(choice[left] * step)
        left -= choice[left]
    return np.array(parts)


parts_stable = best_partition(2000, 0.05, alpha_s)
parts_small = best_partition(300, 1.0, alpha_m)
parts_large = best_partition(3000, 1.0, alpha_m)
assert np.max(np.abs(parts_stable - x_s**3)) < 0.11
assert np.max(np.abs(parts_small - x_m**3)) < 1.1
assert len(parts_large) == 1


# Growth of one island fed by a large population at the minimum.
def ripening(alpha):
    x0 = stationary_size(alpha)
    e0 = stationary_density(x0)
    cross = brentq(lambda x: density(x, alpha) - e0,
                   stationary_size(alpha, -1), 1e9)
    top = minimize_scalar(lambda x: -x**3 * (density(x, alpha) - e0),
                          method="bounded", bounds=(x0, cross),
                          options={"xatol": 1e-8 * cross})
    return top.x, -top.fun, cross


x_crit, barrier, x_cross = ripening(alpha_m)
others = 1e7
v0 = x_m**3
path = np.linspace(v0, x_cross**3, 20001)
shrunk = v0 - (path - v0) / others
cost = (island_energy(path, alpha_m) - island_energy(v0, alpha_m)
        + others * (island_energy(shrunk, alpha_m)
                    - island_energy(v0, alpha_m)))
assert abs(cost.max() / barrier - 1) < 1e-3
wide_x = np.geomspace(0.05, 1e4, 100001)
assert np.min(wide_x**3 * (density(wide_x, alpha_s) - e_s)) > -1e-10
delta = 1e-5
near_one = ripening(1 + delta)[1] * delta**2
# Logarithmic edge terms leave a relative correction below 1e-3 here.
assert abs(near_one / (8 * ROOT_E / 27) - 1) < 1e-3
assert ripening(ALPHA_END - 1e-4)[1] < 0.01 * barrier

# Size window for fixed island number when no preferred size exists.
c_n = alpha_n / np.exp(1.5)
window = [float((-lambertw(-c_n, k) / c_n).real) / np.e for k in (0, -1)]
for edge in window:
    below = exchange_curvature(edge * 0.99, alpha_n)
    above = exchange_curvature(edge * 1.01, alpha_n)
    assert below * above < 0
assert exchange_curvature(np.mean(window), alpha_n) > 0

# Neglected effects.
kT = const.k * temperature / const.e
gpa = 1e9 * 1e-27 / const.e       # eV/nm^3 per GPa
young = young_gpa * gpa
stress = young * misfit / (1 - poisson)
number = density_cm2 / 1e14
spacing = number**-0.5


def spread(x):
    return L0 * np.sqrt(kT * x / (4 * (1 - np.log(x)) * unit))


entropy = kT * (1 - np.log(number * site**2))


def pair_repulsion(dipole, distance):
    return (1 - poisson**2) * dipole**2 / (np.pi * young * distance**3)


# Check with explicit force pairs and the half-space surface displacement.
def surface_response(r):
    d = np.linalg.norm(r)
    return ((1 + poisson) / (np.pi * young * d)
            * ((1 - poisson) * np.eye(2) + poisson * np.outer(r, r) / d**2))


arm, far = 0.02, np.array([3.0, 4.0])
forces = [(sign * axis * arm / 2, sign * axis / arm)
          for axis in np.eye(2) for sign in (1, -1)]
explicit = -sum(f2 @ surface_response(far + r2 - r1) @ f1
                for r1, f1 in forces for r2, f2 in forces)
assert abs(explicit / pair_repulsion(1.0, 5.0) - 1) < 1e-3

radius = 300
i, j = np.mgrid[-radius:radius + 1, -radius:radius + 1]
r2 = (i**2 + j**2).astype(float)
inside = (r2 > 0) & (r2 <= radius**2)
lattice_sum = np.sum(r2[inside]**-1.5) + 2 * np.pi / radius


def repulsion(x):
    dipole = stress * kappa * (L0 * x)**3
    return 0.5 * lattice_sum * pair_repulsion(dipole, spacing)


shear = young / (2 * (1 + poisson))
line = shear * site**2 / (4 * np.pi * (1 - poisson))


def dislocation_gain(length):
    height = facet_slope * length / 2
    work = strain_left * stress * edge_part * height / 2
    return work - line * np.log(4 * height / site)


coherent_limit = brentq(dislocation_gain, 5, 200)


def show(label, value, form=".4f", unit_name=""):
    print(f"{label}: {value:{form}} {unit_name}".rstrip())


show("alpha where minimum stops being global (search)", found_global, ".6f")
show("alpha where minimum vanishes (search)", found_end, ".6f")
show("2/sqrt(e)", ALPHA_END, ".6f")
show("alpha limit, exchange at fixed number (search)", found_exchange)
show("edge logarithm coefficient C", edge_log, ".2f", "eV/nm")
show("short-range edge energy eta", edge_short, ".2f", "eV/nm")
show("cutoff a", cutoff, ".2f", "nm")
show("facet slope", facet_slope, ".2f")
show("volume factor kappa", kappa)
show("length scale L0", L0, ".3f", "nm")
show("energy density scale E0", E0, ".5f", "eV/nm^3")
show("island energy unit C L0/2", unit, ".3f", "eV")
show("Gamma at alpha = 1", edge_log / (ROOT_E * L0), ".5f", "eV/nm^2")
show("Gamma at alpha = 2/sqrt(e)", ALPHA_END * edge_log / (ROOT_E * L0),
     ".5f", "eV/nm^2")
for name, g, al, x, e in (("stable", gamma_stable, alpha_s, x_s, e_s),
                          ("metastable", gamma_meta, alpha_m, x_m, e_m)):
    show(name + " Gamma", g, ".3f", "eV/nm^2")
    show(name + " alpha", al)
    show(name + " x", x)
    show(name + " e(x)", e)
    show(name + " base length", L0 * x, ".2f", "nm")
    show(name + " base length converted", 10 * L0 * x, ".1f", "angstrom")
    show(name + " energy per island", unit * x**3 * e, ".3f", "eV")
    show(name + " thermal spread of length", spread(x), ".2f", "nm")
    show(name + " repulsion per island", repulsion(x), ".4f", "eV")
show("islands in best partition, stable, volume 100", len(parts_stable), "d")
show("same, metastable, volume 300", len(parts_small), "d")
show("same, metastable, volume 3000", len(parts_large), "d")
show("ripening critical length", L0 * x_crit, ".1f", "nm")
show("ripening barrier", unit * barrier, ".2f", "eV")
show("ripening barrier over kT", unit * barrier / kT, ".0f")
show("length where large island equals minimum", L0 * x_cross, ".1f", "nm")
show("barrier*(alpha-1)^2 near 1, units C L0/2", near_one)
show("no-minimum Gamma", gamma_none, ".3f", "eV/nm^2")
show("no-minimum alpha", alpha_n)
show("fixed-number window, lower length", L0 * window[0], ".2f", "nm")
show("fixed-number window, upper length", L0 * window[1], ".2f", "nm")
show("temperature", temperature, ".0f", "K")
show("thermal energy kT", kT, ".4f", "eV")
show("island density", density_cm2, ".1e", "cm^-2")
show("island spacing", spacing, ".0f", "nm")
show("positional entropy term kT[1-ln(n s^2)]", entropy, ".3f", "eV")
print(f"Young modulus {young_gpa:.0f} GPa, Poisson ratio {poisson:.1f}, "
      f"misfit {misfit:.2f}")
print(f"site spacing = Burgers length {site:.1f} nm, "
      f"misfit part {edge_part:.1f} nm")
show("fraction of misfit stress left", strain_left, ".1f")
show("crude coherence limit", coherent_limit, ".1f", "nm")
print("no test failed")
```

Running it gives:

```
alpha where minimum stops being global (search): 1.000000
alpha where minimum vanishes (search): 1.213061
2/sqrt(e): 1.213061
alpha limit, exchange at fixed number (search): 1.6487
edge logarithm coefficient C: 0.40 eV/nm
short-range edge energy eta: 1.00 eV/nm
cutoff a: 0.50 nm
facet slope: 0.50
volume factor kappa: 0.0833
length scale L0: 10.043 nm
energy density scale E0: 0.02380 eV/nm^3
island energy unit C L0/2: 2.009 eV
Gamma at alpha = 1: 0.02416 eV/nm^2
Gamma at alpha = 2/sqrt(e): 0.02931 eV/nm^2
stable Gamma: 0.010 eV/nm^2
stable alpha: 0.4139
stable x: 1.1562
stable e(x): -0.5309
stable base length: 11.61 nm
stable base length converted: 116.1 angstrom
stable energy per island: -1.648 eV
stable thermal spread of length: 1.05 nm
stable repulsion per island: 0.0035 eV
metastable Gamma: 0.027 eV/nm^2
metastable alpha: 1.1176
metastable x: 1.9115
metastable e(x): 0.0810
metastable base length: 19.20 nm
metastable base length converted: 192.0 angstrom
metastable energy per island: 1.136 eV
metastable thermal spread of length: 2.10 nm
metastable repulsion per island: 0.0718 eV
islands in best partition, stable, volume 100: 65
same, metastable, volume 300: 43
same, metastable, volume 3000: 1
ripening critical length: 72.2 nm
ripening barrier: 8.92 eV
ripening barrier over kT: 138
length where large island equals minimum: 97.2 nm
barrier*(alpha-1)^2 near 1, units C L0/2: 0.4883
no-minimum Gamma: 0.035 eV/nm^2
no-minimum alpha: 1.4488
fixed-number window, lower length: 6.56 nm
fixed-number window, upper length: 18.26 nm
temperature: 750 K
thermal energy kT: 0.0646 eV
island density: 1.0e+09 cm^-2
island spacing: 316 nm
positional entropy term kT[1-ln(n s^2)]: 0.927 eV
Young modulus 80 GPa, Poisson ratio 0.3, misfit 0.07
site spacing = Burgers length 0.4 nm, misfit part 0.2 nm
fraction of misfit stress left: 0.5
crude coherence limit: 22.6 nm
no test failed
```
